Student: A hot electron in the conduction band lifts a valence electron across the gap. Two electrons and a hole come out. Three bodies each time, so why should there be two power laws, Keldysh's square and Kane's power 7/2?

Lecturer: Because momentum conservation ties the three bodies together, and the random-k approximation unties them. Let us fix the premises for both.

1. The rate follows from Fermi's golden rule, to first order in the interaction.
2. The valence band is full and the conduction band is empty, apart from the primary electron, so no final state is blocked.
3. Bands are isotropic and parabolic, with masses mc for electrons and mv for holes. Electron energies count upwards from the conduction band edge, hole energies downwards from the valence band edge. The gap is Eg.
4. The interaction is a contact one. In a crystal of volume V its matrix element is U/V with constant U when momentum is conserved, and zero otherwise.

Energy conservation then reads

E = Eg + E₁ + E₂ + Eh,

where E is the energy of the primary electron.

Student: The two final electrons are identical. Don't you count each pair twice?

Lecturer: For equal spins, the direct and exchange amplitudes are both U/V and enter with opposite signs, so they cancel. Opposite spins remain. Let k₁ belong to the electron with the primary's spin and k₂ to the other one. Then each pair (k₁, k₂) is a distinct state, counted once, and densities of states are taken per spin.

Student: Fine. Momentum first, please.

Lecturer: The valence electron starts at wave vector −kh, where kh is the wave vector of the hole it leaves. With both band extrema at k = 0 and no reciprocal lattice vector added,

k = k₁ + k₂ + kh.

So kh is fixed once k₁ and k₂ are chosen. Each sum over wave vectors becomes V∫d³k/(2π)³, the volumes cancel, and

R = (2π/ħ) U² ∫∫ d³k₁ d³k₂/(2π)⁶ δ(E − Eg − E₁ − E₂ − Eh).   (1)

Student: The delta function still contains the primary's k through Eh. That looks messy.

Lecturer: Separate the common motion. Put K = k₁ + k₂ and q = (k₁ − k₂)/2. Then

E₁ + E₂ = ħ²K²/(4mc) + ħ²q²/mc,
Eh = ħ²(k − K)²/(2mv).

Write M = 2mc + mv and μ = 2mc·mv/M. The terms in K have the quadratic coefficient (ħ²/2)(1/(2mc) + 1/mv) = ħ²/(2μ) and their minimum at K = 2mc·k/M. With p = K − 2mc·k/M, completing the square gives

E₁ + E₂ + Eh = ħ²k²/(2M) + ħ²p²/(2μ) + ħ²q²/mc.   (2)

The first term is the energy of the common motion. The change from (k₁, k₂) to (p, q) has a Jacobian of magnitude 1.

Student: So part of the primary's energy cannot be spent on the gap?

Lecturer: Right, and that sets the threshold. Since E = ħ²k²/(2mc), the common motion takes E·mc/M. What remains for the relative motions p and q is

D = E − Eg − E·mc/M = [(mc + mv)/M]·(E − Eth),
Eth = Eg·(2mc + mv)/(mc + mv).   (3)

For D < 0 the delta function has no solution and the rate is zero.

Student: And above threshold?

Lecturer: We need the density of states of a free motion of mass m. The states below energy ε fill a sphere in k-space, so per volume and spin their number is (4π/3)(2mε)^(3/2)/(2πħ)³. Its derivative is

g(ε) = A√ε, with A = (2m)^(3/2)/(4π²ħ³).   (4)

In (2), p moves with mass μ and q with mass mc/2. The double integral in (1) is therefore a convolution of two square roots:

∫₀^D √x·√(D − x) dx = πD²/8.   (5)

To see this, put x = D sin²θ. The integral becomes 2D²∫sin²θ cos²θ dθ from 0 to π/2, and the angular integral is π/16.

The prefactors from (4) are (2μ)^(3/2)·mc^(3/2)/(16π⁴ħ⁶). Inserting μ, the phase space is mc³(mv/M)^(3/2)·D²/(16π³ħ⁶), and

R = U²mc³/(8π²ħ⁷) · (mv/M)^(3/2) · [(mc + mv)/M]² · (E − Eth)²   for E > Eth.   (6)

That is the Keldysh power law.

Student: Then the exponent 2 comes from two relative motions, not from three particles.

Lecturer: Yes. Two free wave vectors have six components. The volume in which their quadratic energy stays below D grows as D³, and the delta function takes its derivative.

Student: Now let me object to the premise. The compiled values for silicon give a fundamental gap of 1.12 eV (Wing 2021) and a direct gap of 3.35 eV (Tiago 2004). The fundamental gap is the smaller one, so the band extrema do not sit at the same k. Your threshold (3) assumed that they do.

Lecturer: So (3) belongs to a model with aligned extrema, and I will not call it silicon's threshold. The random-k approximation takes another premise: the momentum condition is replaced by its average. For given k, k₁ and k₂, the condition selects one hole wave vector out of the N in the Brillouin zone. We give each of them the weight 1/N instead. The sum now runs over three independent wave vectors. With the cell volume Ω = V/N,

R = (2π/ħ) U²Ω ∫∫∫ g(E₁) g(E₂) gh(Eh) δ(Δ − E₁ − E₂ − Eh) dE₁ dE₂ dEh,
Δ = E − Eg.   (7)

Here g = Ac√ε for electrons and gh = Av√ε for holes.

Student: Where did the positions of the extrema go?

Lecturer: They dropped out, because (7) contains densities in energy alone. Several equivalent valleys add their densities and enlarge Ac, while the square root stays, provided U is the same for all of them. The common motion has dropped out too, so the threshold is now Eg itself.

Student: And the triple integral?

Lecturer: The delta function removes one integration, which leaves a double convolution. First combine the two electrons at fixed sum s = E₁ + E₂. By (5) they give πs²/8. Then add the hole, with energy Δ − s:

I = (π/8) ∫₀^Δ s²√(Δ − s) ds.

Put s = Δ(1 − u²), so that ds = −2Δu du and √(Δ − s) = u√Δ:

I = (π/4) Δ^(7/2) ∫₀¹ (1 − u²)²u² du
  = (π/4) Δ^(7/2) (1/3 − 2/5 + 1/7)
  = (2π/105) Δ^(7/2).   (8)

Inserting this in (7),

R = [4π²U²Ω·Ac²·Av/(105ħ)] · (E − Eg)^(7/2)   for E > Eg,   (9)

and R = 0 below. That is the Kane power law.

Student: Could I have guessed 7/2 without the integral?

Lecturer: Yes, by scaling. Three square roots contribute 3/2. Three energy integrations contribute 3, and the delta function takes 1 away. The sum is 7/2. With two square roots the same count gives 1 + 2 − 1 = 2, which is (6).

Student: Then show me numbers for a silicon anode that receives electrons of 1.1 to 5 eV.

Lecturer: We take the measured gap of 1.12 eV and extend the square-root densities over this whole range as a model premise. The constant U is unknown to us, so we fix the scale by an assumed rate of 10¹⁴ per second at 5 eV. Equation (9) then becomes

R(E) = R(5 eV) · [(E − Eg)/(5 eV − Eg)]^(7/2).

For comparison, take a model with aligned extrema, the same gap, an assumed mass ratio mv/mc = 1 and the same assumed rate at 5 eV. Equation (3) gives it a threshold of 1.68 eV, and (6) gives the square law.

Rates per second:

E = 1.1 eV: random-k 0; momentum conserved 0
E = 1.5 eV: random-k 2.94 × 10¹⁰; momentum conserved 0
E = 2 eV: random-k 5.56 × 10¹¹; momentum conserved 9.29 × 10¹¹
E = 3 eV: random-k 7.92 × 10¹²; momentum conserved 1.58 × 10¹³
E = 4 eV: random-k 3.52 × 10¹³; momentum conserved 4.88 × 10¹³

Student: At 1.5 eV the random-k model ionises and the other does not. At 2 eV the order is already reversed.

Lecturer: Both follow from the formulas. The random-k threshold is lower, since no energy is reserved for the common motion. Its rate then rises from zero with the higher power, and at 2, 3 and 4 eV it lies below the square law that shares its value at 5 eV. In the random-k model, an electron arriving with 3 eV ionises at 7.92 percent of the rate at 5 eV.